# Dopant flux and the steepest fall under surface segregation: test program

```python
# Result under test: for constant L, linear incorporation and no desorption,
# the dopant flux that grows the profile C(z) is F = v (C + L dC/dz). Hence
# F >= 0 holds exactly when C(z) exp(z/L) never decreases.
# v: growth speed (nm/s); L: segregation length (nm); z: grown thickness (nm);
# C: buried concentration (cm^-3); theta = L C: surface density (cm^-2);
# F: arriving flux (cm^-2 s^-1). Target: a sigmoid fall of width w.
# Parameters are round, in the rough regime of Sb doping in Si(001) epitaxy.
import numpy as np
from scipy import constants as sc
from scipy.integrate import solve_ivp, trapezoid
from scipy.linalg import solve_banded
from scipy.optimize import brentq, linprog
from scipy.sparse import diags
from scipy.special import expit

CM = 1e-7                       # centimetres in one nanometre
L, v = 10.0, 0.1
C_high, C_low, z_mid = 5e18, 1e17, 60.0
step = C_high - C_low
z_end = 160.0
z = np.linspace(0.0, z_end, 8001)
w_ok, w_bad = 8.0, 6.0


def target(x, w):
    return C_low + step * expit((z_mid - x) / w)


def slope(x, w):
    y = expit((z_mid - x) / w)
    return -step * y * (1 - y) / w


def needed_flux(x, w):
    return v * CM * (target(x, w) + L * slope(x, w))


def grow(flux, theta0, length=lambda x: L):
    """Integrate the surface balance in time; return buried C on grid z."""
    def balance(t, theta):
        x = v * t
        return flux(x) - v / length(x) * theta
    sol = solve_ivp(balance, (0.0, z_end / v), [theta0], method="DOP853",
                    t_eval=np.minimum(z / v, z_end / v), rtol=1e-10,
                    atol=1.0, max_step=20.0)
    assert sol.success
    return sol.y[0] / (length(z) * CM)


def worst(a, b):
    return np.max(np.abs(a / b - 1))


# The designed flux, fed to the time-dependent balance, gives the target.
T_ok = target(z, w_ok)
F_ok = needed_flux(z, w_ok)
predose = L * CM * T_ok[0]
err_ok = worst(grow(lambda x: needed_flux(x, w_ok), predose), T_ok)
assert err_ok < 1e-6 and F_ok.min() > 0

# Without the initial surface dose an exponential deficit appears.
bare = grow(lambda x: needed_flux(x, w_ok), 0.0)
assert np.max(np.abs(T_ok - bare - T_ok[0] * np.exp(-z / L))) < 1e-6 * C_high

# Random nonnegative fluxes respect the bound and reach it.
rng = np.random.default_rng(4)
h = z[1] - z[0]
lowest = []
for trial in range(5):
    levels = rng.random(20) * (rng.random(20) > 0.5) * v * CM * C_high
    levels[7] = 0.0
    C_rand = grow(lambda x: levels[min(int(x // 8), 19)], predose)
    lowest.append(np.min(C_rand[1:] / C_rand[:-1]) * np.exp(h / L))
assert min(lowest) > 1 - 1e-5 and min(lowest) < 1 + 1e-5

# Control: a signed flux grows the forbidden target, which breaks the bound.
T_bad = target(z, w_bad)
F_bad = needed_flux(z, w_bad)
signed = grow(lambda x: needed_flux(x, w_bad), L * CM * T_bad[0])
assert worst(signed, T_bad) < 1e-6 and F_bad.min() < 0
assert np.min(signed[1:] / signed[:-1]) * np.exp(h / L) < 1 - 1e-4

# Narrowest sigmoid: numerical slope search against the closed form.
def slope_excess(w):
    return L * np.max(-np.gradient(np.log(target(z, w)), z)) - 1


w_search = brentq(slope_excess, 4.0, 12.0)
root_hi, root_lo = np.sqrt(C_high), np.sqrt(C_low)
w_min = L * (root_hi - root_lo) / (root_hi + root_lo)
assert abs(w_search / w_min - 1) < 1e-4

# Abrupt drop: close the shutter and follow the reservoir.
tail_profile = grow(lambda x: 0.0, L * CM * C_high)
tail_seen = np.interp(-np.log(C_low), -np.log(tail_profile), z)
tail = L * np.log(C_high / C_low)
inside = z <= tail_seen
drop_seen = trapezoid(tail_profile[inside] - C_low, z[inside]) * CM
drop_excess = CM * (L * step - C_low * tail)
assert abs(tail_seen / tail - 1) < 1e-5
assert abs(drop_seen / drop_excess - 1) < 1e-4

# Forbidden sigmoid: smallest attainable profile that is nowhere below it.
best = np.exp(-z / L) * np.maximum.accumulate(T_bad * np.exp(z / L))
ratio, base = w_bad / L, C_low / step
disc = np.sqrt((1 - ratio) ** 2 - 4 * ratio * base)
y_close, y_turn = (1 - ratio + disc) / 2, (1 - ratio - disc) / 2
z_close = z_mid + w_bad * np.log((1 - y_close) / y_close)
z_turn = z_mid + w_bad * np.log((1 - y_turn) / y_turn)
C_close = target(z_close, w_bad)
z_open = brentq(lambda x: target(x, w_bad)
                - C_close * np.exp(-(x - z_close) / L), z_turn, z_end)
assert z_open > z_turn > z_close


def shutter_flux(x):
    return 0.0 if z_close < x < z_open else needed_flux(x, w_bad)


assert worst(grow(shutter_flux, L * CM * T_bad[0]), best) < 2e-5

# Linear programme: least total dopant with C >= target and flux >= 0.
coarse = slice(None, None, 25)
T_lp = T_bad[coarse] / C_high
n_lp, h_lp = len(T_lp), z[25] - z[0]
minus_flux = diags([np.full(n_lp - 1, 1 - h_lp / (2 * L)),
                    np.full(n_lp - 1, -1 - h_lp / (2 * L))], [0, 1],
                   shape=(n_lp - 1, n_lp)).tocsr()
lp = linprog(np.ones(n_lp), A_ub=minus_flux, b_ub=np.zeros(n_lp - 1),
             bounds=[(t, None) for t in T_lp], method="highs")
assert lp.success
err_lp = worst(lp.x * C_high, best[coarse])
assert err_lp < 2e-3            # second-order step error over the tail

# Merely cutting off the negative flux leaves more unwanted dopant.
clipped = grow(lambda x: max(needed_flux(x, w_bad), 0.0), L * CM * T_bad[0])
excess_best = trapezoid(best - T_bad, z) * CM
excess_clip = trapezoid(clipped - T_bad, z) * CM
missing = trapezoid(np.maximum(-F_bad, 0), z) / v
left_over = L * CM * (clipped[-1] - T_bad[-1])
assert abs((excess_clip + left_over) / missing - 1) < 1e-4
assert excess_best < excess_clip

# Depth-dependent L: the derivative must act on the product L C.
def L_var(x):
    return L - 3 * expit((x - 20) / 10)


def flux_var(x, keep=1.0):
    s = expit((x - 20) / 10)
    dL = -0.3 * s * (1 - s)
    return v * CM * (target(x, w_ok) + L_var(x) * slope(x, w_ok)
                     + keep * dL * target(x, w_ok))


start_var = L_var(0.0) * CM * T_ok[0]
assert np.min(flux_var(z)) > 0
assert worst(grow(flux_var, start_var, L_var), T_ok) < 1e-6
err_var = worst(grow(lambda x: flux_var(x, 0.0), start_var, L_var), T_ok)
assert err_var > 0.01

# Atomic layers: a fraction exp(-d/L) of the pool floats to the next layer.
def layer_error(d):
    stay, theta, worst_dev = np.exp(-d / L), predose, 0.0
    for i in range(int(z_end / d)):
        x = (i + 0.5) * d
        pool = theta + needed_flux(x, w_ok) * d / v
        buried = (1 - stay) * pool / (d * CM)
        theta = stay * pool
        worst_dev = max(worst_dev, abs(buried / target(x, w_ok) - 1))
    return worst_dev


a_si = 0.543                    # silicon lattice constant, nm
d_layer = a_si / 4
err_layer, err_half = layer_error(d_layer), layer_error(d_layer / 2)
assert 1.8 < err_layer / err_half < 2.2

# Other neglected effects, from rough typical material values.
T_grow, T_use = 650.0, 300.0
kT_grow = sc.k * T_grow / sc.e
atoms = 8 / (a_si * CM) ** 3
sites = atoms * d_layer * CM
K_seg, x_bulk = L / d_layer, C_high / atoms
saturation = 1 - 1 / (1 + (K_seg - 1) * x_bulk)
E_des, nu_des = 2.6, 1e13
desorption = nu_des * np.exp(-E_des / kT_grow) * L / v
E_dif, D_0 = 3.6, 1.0
D_bulk = D_0 * np.exp(-E_dif / kT_grow)
spread = np.sqrt(2 * D_bulk * z_end / v) / CM
err_L = worst(grow(lambda x: needed_flux(x, w_ok), predose,
                   lambda x: 1.1 * L + 0 * x), T_ok)

# Room-temperature electrons: Poisson-Boltzmann with full ionisation. The doped
# background continues far beyond the film, so surface depletion is left out.
eps_r, m_dos, E_bind = 11.7, 1.1, 0.04
V_T = sc.k * T_use / sc.e


def debye(n):
    return 1e9 * np.sqrt(eps_r * sc.epsilon_0 * V_T / (sc.e * n * 1e6))


def spill(hx):
    x = np.arange(-100.0, 300.0 + hx / 2, hx)
    donors = target(x, w_ok) / C_low
    u = np.log(donors)
    for iteration in range(60):
        res = ((u[:-2] - 2 * u[1:-1] + u[2:]) / hx**2
               - (np.exp(u[1:-1]) - donors[1:-1]) / debye(C_low) ** 2)
        band = np.full((3, len(res)), 1 / hx**2)
        band[1] = -2 / hx**2 - np.exp(u[1:-1]) / debye(C_low) ** 2
        du = solve_banded((1, 1), band, -res)
        u[1:-1] += du
        if np.max(np.abs(du)) < 1e-9:
            break
    assert np.max(np.abs(du)) < 1e-9
    n_ratio = np.exp(u) / donors
    return n_ratio.max(), x[np.argmax(n_ratio)]


spill_fine, spill_place = spill(0.25)
spill_shift = abs(spill(0.5)[0] - spill_fine)
assert spill_shift < 0.01
# Degeneracy: leading-order Boltzmann excess in electron density at a given
# Fermi level. The ionised fraction below also uses Boltzmann statistics.
N_c = 2 * (2 * np.pi * m_dos * sc.m_e * sc.k * T_use / sc.h**2) ** 1.5 * 1e-6
degeneracy = C_high / (np.sqrt(8) * N_c)
n_one = N_c / 2 * np.exp(-E_bind / V_T)
ionised = (np.sqrt(n_one**2 + 4 * n_one * C_high) - n_one) / (2 * C_high)

print(f"Segregation length L = {L:.1f} nm, speed v = {v:.2f} nm/s")
print(f"Incorporation rate k = v/L = {v / L:.3f} 1/s")
print(f"Plateau {C_high:.1e}, background {C_low:.1e} cm^-3")
print(f"Fall centre {z_mid:.0f} nm, film {z_end:.0f} nm")
print(f"Pre-deposited dose = {predose:.3e} cm^-2")
print(f"Allowed width w = {w_ok:.1f} nm; z, C, flux:")
for x in (0.0, 40.0, 60.0, 75.0, 90.0, 120.0, 160.0):
    print(f"  {x:5.0f} nm {target(x, w_ok):.3e} cm^-3"
          f" {needed_flux(x, w_ok):.3e} cm^-2 s^-1")
print(f"Lowest flux, w = {w_ok:.0f} nm: {F_ok.min():.3e} cm^-2 s^-1"
      f" at {z[F_ok.argmin()]:.1f} nm")
print(f"Time integration vs target, worst: {err_ok:.1e} (relative)")
print(f"Narrowest width: formula {w_min:.4f}, search {w_search:.4f} nm")
print(f"Abrupt drop: tail {tail:.2f} nm, integrated {tail_seen:.2f} nm")
print(f"Abrupt drop: excess dose {drop_excess:.3e} cm^-2")
print(f"Lowest flux, w = {w_bad:.0f} nm: {F_bad.min():.3e} cm^-2 s^-1"
      f" at {z[F_bad.argmin()]:.1f} nm")
print(f"Shutter closes at {z_close:.2f} nm, C = {C_close:.3e} cm^-3")
print(f"Needed flux turns positive at {z_turn:.2f} nm")
print(f"Shutter reopens at {z_open:.2f} nm")
print(f"Shutter closed for {(z_open - z_close) / v:.0f} s")
print(f"Excess dose, best shutter: {excess_best:.3e} cm^-2")
print(f"Excess dose, clipped flux: {excess_clip:.3e} cm^-2")
print(f"Largest C/target, best shutter: {np.max(best / T_bad):.3f}")
print(f"Largest C/target, clipped flux: {np.max(clipped / T_bad):.3f}")
print(f"Linear programme vs best profile: {100 * err_lp:.3f} %")
print(f"L falling from {L_var(0.0):.2f} to {L_var(z_end):.2f} nm:")
print(f"  error if dL/dz is ignored: {100 * err_var:.1f} %")
print(f"Layer spacing {d_layer:.4f} nm; layer error {100 * err_layer:.2f} %")
print(f"Layer error at half spacing {100 * err_half:.2f} %")
print(f"Surface sites {sites:.2e} cm^-2, filled {100*predose/sites:.2f} %")
print(f"Saturation lowers theta by {100 * saturation:.2f} %")
print(f"Growth temperature {T_grow:.0f} K")
print(f"Desorption inputs: {E_des:.1f} eV, {nu_des:.0e} 1/s (rough)")
print(f"Desorption / incorporation = {desorption:.1e}")
print(f"Diffusion inputs: {E_dif:.1f} eV, {D_0:.0f} cm2/s (rough)")
print(f"Bulk diffusion spread = {spread:.1e} nm")
print(f"True L 10 % larger: worst profile error {100 * err_L:.1f} %")
print(f"Carriers at {T_use:.0f} K: eps_r {eps_r}, mass {m_dos} m_e (rough)")
print(f"Debye length: plateau {debye(C_high):.2f},"
      f" background {debye(C_low):.2f} nm")
print(f"Largest electron/donor ratio {spill_fine:.3f}"
      f" at {spill_place:.1f} nm")
print(f"  shift from mesh 0.50 to 0.25 nm: {spill_shift:.1e}")
print(f"Degeneracy correction at plateau {100 * degeneracy:.1f} %")
print(f"Isolated donor, {E_bind:.2f} eV: ionised {100 * ionised:.0f} %")
print("all good")
```

Printed output:

```
Segregation length L = 10.0 nm, speed v = 0.10 nm/s
Incorporation rate k = v/L = 0.010 1/s
Plateau 5.0e+18, background 1.0e+17 cm^-3
Fall centre 60 nm, film 160 nm
Pre-deposited dose = 4.997e+12 cm^-2
Allowed width w = 8.0 nm; z, C, flux:
      0 nm 4.997e+18 cm^-3 4.994e+10 cm^-2 s^-1
     40 nm 4.628e+18 cm^-3 4.199e+10 cm^-2 s^-1
     60 nm 2.550e+18 cm^-3 1.019e+10 cm^-2 s^-1
     75 nm 7.515e+17 cm^-3 4.541e+08 cm^-2 s^-1
     90 nm 2.126e+17 cm^-3 7.509e+08 cm^-2 s^-1
    120 nm 1.027e+17 cm^-3 9.932e+08 cm^-2 s^-1
    160 nm 1.000e+17 cm^-3 1.000e+09 cm^-2 s^-1
Lowest flux, w = 8 nm: 3.875e+08 cm^-2 s^-1 at 77.6 nm
Time integration vs target, worst: 1.4e-11 (relative)
Narrowest width: formula 7.5220, search 7.5220 nm
Abrupt drop: tail 39.12 nm, integrated 39.12 nm
Abrupt drop: excess dose 4.509e+12 cm^-2
Lowest flux, w = 6 nm: -2.267e+09 cm^-2 s^-1 at 68.3 nm
Shutter closes at 63.28 nm, C = 1.896e+18 cm^-3
Needed flux turns positive at 80.19 nm
Shutter reopens at 89.78 nm
Shutter closed for 265 s
Excess dose, best shutter: 1.753e+11 cm^-2
Excess dose, clipped flux: 2.209e+11 cm^-2
Largest C/target, best shutter: 1.326
Largest C/target, clipped flux: 1.326
Linear programme vs best profile: 0.067 %
L falling from 9.64 to 7.00 nm:
  error if dL/dz is ignored: 7.0 %
Layer spacing 0.1358 nm; layer error 0.67 %
Layer error at half spacing 0.34 %
Surface sites 6.78e+14 cm^-2, filled 0.74 %
Saturation lowers theta by 0.72 %
Growth temperature 650 K
Desorption inputs: 2.6 eV, 1e+13 1/s (rough)
Desorption / incorporation = 6.9e-06
Diffusion inputs: 3.6 eV, 1 cm2/s (rough)
Bulk diffusion spread = 6.3e-06 nm
True L 10 % larger: worst profile error 23.5 %
Carriers at 300 K: eps_r 11.7, mass 1.1 m_e (rough)
Debye length: plateau 1.83, background 12.93 nm
Largest electron/donor ratio 1.244 at 97.8 nm
  shift from mesh 0.50 to 0.25 nm: 2.1e-05
Degeneracy correction at plateau 6.1 %
Isolated donor, 0.04 eV: ionised 54 %
all good
```
